# Errors in the quasiparticle weight estimated from the first Matsubara frequency: test program

```python
# Under test: Z_M = 1/(1+lam_M), lam_M = -Im Sigma(i w0)/w0, w0 = pi T, against
# Z = 1/(1+lam), lam = -d Re Sigma^R/d omega at 0.  Gam(e) = -Im Sigma^R(e).
# With Re Sigma = -lam w + b w^3, Gam = Gam0 + C w^2 + d w^4:
#   lam_M = lam + b w0^2 + Gel/w0 in a Fermi liquid (inelastic rate cancels, elastic Gel not)
#   lam_2 = lam - 4 C w0 + 13 b w0^2, lam_3 = lam - 23 b w0^2 - 192 d w0^3 (2-, 3-point slopes)
#   0 < Z_M <= 1 always; lam_M -> U^2 n(1-n)/w0^2 at high T.
# Bethe lattice, half-bandwidth D = 1, t = 1/2, hbar = k_B = 1; energies in D.
import numpy as np, sympy as sp
from scipy.special import expit
from scipy.integrate import quad
from scipy.constants import e as qe, k as kB
pi = np.pi
t2, U = 0.25, 2.0

# asymmetric rational self-energy: closed form against spectral integrals
a_, e_, g_ = 0.7, 0.4, 0.25
S = lambda z: a_/(z - e_ + 1j*g_)
Ga = lambda x: -S(x).imag
Ge = lambda x: 0.5*(Ga(x) + Ga(-x)) - Ga(0.0)
half = lambda f: 2*(quad(f, 0, 1)[0] + quad(f, 1, np.inf)[0])/pi
dl = 1e-5
lam_re = -(S(dl) - S(-dl)).real/(2*dl)
lam_im = -(-3*S(0j) + 4*S(1j*dl) - S(2j*dl)).imag/(2*dl)
assert abs(lam_re - lam_im) < 1e-6
assert abs(lam_re - half(lambda x: Ge(x)/x**2)) < 1e-6
for y in (0.05, 0.6):
    assert abs(-S(1j*y).imag/y - Ga(0.0)/y - half(lambda x: Ge(x)/(x*x + y*y))) < 1e-6

# thermal kernel by quadrature
Tk, ek = 0.3, 0.7
kern = lambda v: 0.5*v*(1/np.tanh(v/(2*Tk)) - np.tanh((v - ek)/(2*Tk)))
assert abs(quad(kern, -20, 0)[0] + quad(kern, 0, 20)[0] - (ek**2 + pi**2*Tk**2)/2) < 1e-7

# slopes at 0 of interpolants of monomials on nodes 1,3,5
x = sp.symbols('x')
sl = lambda p, nodes: sp.diff(sp.interpolate([(q, q**p) for q in nodes], x), x).subs(x, 0)
assert [sl(2, [1, 3]), sl(3, [1, 3])] == [4, 13]
assert [sl(p, [1, 3, 5]) for p in (2, 3, 4)] == [0, -23, -192]

# atom by Lehmann sum
def atom(mu, T, y):
    c1 = np.array([[0., 1.], [0., 0.]])
    cu, cd = np.kron(c1, np.eye(2)), np.kron(np.diag([1., -1.]), c1)
    nu, nd = cu.T@cu, cd.T@cd
    E = np.diag(U*nu@nd - mu*(nu + nd))
    wt = np.exp(-(E - E.min())/T); wt /= wt.sum()
    G = np.sum(cu**2*(wt[:, None] + wt[None, :])/(1j*y + E[:, None] - E[None, :]))
    return 1j*y + mu - 1/G, float(np.diag(nu)@wt)
sg, nocc = atom(0.3*U, 0.5, 1e3)
assert abs(-1e3*sg.imag - U*U*nocc*(1 - nocc)) < 1e-4 and abs(nocc - 0.5) > 0.05
print(f"inputs: D = 1, t = {np.sqrt(t2):.1f} D, Hubbard U = {U:.1f} D, half filling")
for T in (0.05, 0.2, 1.0):
    ZM = 1/(1 - atom(U/2, T, pi*T)[0].imag/(pi*T))
    assert abs(ZM - 1/(1 + U*U/(4*pi**2*T*T))) < 1e-10
    print(f"atom: T = {T:.2f} D, Z_M = {ZM:.4f}")

def slope(imS, w0):
    k = len(imS)
    p = np.polyfit(np.arange(1, 2*k, 2.0), imS, k - 1)
    return -p[-2]/w0, -p[-1]          # slope estimate of lam, intercept estimate of Gam0

# real-axis IPT-DMFT
h, M, nf = 0.002, 5000, 32768
N = 2*M + 1
w = h*np.arange(-M, M + 1)
m = np.arange(-(N - 1), N)
Kf = np.fft.rfft(np.where(m % 2 != 0, 2.0/np.where(m == 0, 1, m), 0.0), nf)
Gsc = lambda z: 2/(z + np.sqrt(z - 1)*np.sqrt(z + 1))
W = 0.04
sel = np.abs(w) <= W + 1e-9
po, pe = np.arange(1, 10, 2), np.arange(0, 10, 2)
def real_ipt(T, Gel, G):
    empty = expit(w/T)
    for it in range(1500):
        rho0 = -(1/(w + 1j*Gel - t2*G)).imag/pi
        P = np.fft.irfft(np.fft.rfft(rho0*empty, nf)**3, nf)[2*M:4*M + 1]*h*h
        Gam = np.clip(pi*U*U*(P + P[::-1]), 0, None)
        ReS = np.fft.irfft(np.fft.rfft(Gam, nf)*Kf, nf)[N - 1:2*N - 1]/pi
        Gn = Gsc(w - ReS + 1j*(Gam + Gel + 1e-14))
        df = np.abs(Gn - G).max()
        G = G + 0.8*(Gn - G)
        if df < 1e-9:
            break
    assert df < 1e-9
    xs = w[sel]/W
    co = np.linalg.lstsq(xs[:, None]**po, ReS[sel], rcond=None)[0]/W**po
    ce = np.linalg.lstsq(xs[:, None]**pe, Gam[sel], rcond=None)[0]/W**pe
    y = pi*T*np.array([1., 3., 5., 7.])
    imS = np.array([-q*h*np.sum(Gam/(w*w + q*q))/pi for q in y]) - Gel
    r = dict(T=T, w0=y[0], y=y, G=G, Gam=Gam, co=co, ce=ce, lam=-co[0], b=co[1], G0=Gam[M],
             C=ce[1], d=ce[2], imS=imS, lM=-imS[0]/y[0], l2=slope(imS[:2], y[0])[0])
    r['l3'], r['icpt'] = slope(imS[:3], y[0])
    return r

# independent Matsubara-axis IPT-DMFT
def mats_ipt(T, nw=400):
    beta, a = 1/T, np.sqrt(t2)
    wn = pi*T*(2*np.arange(nw) + 1)
    xg, wg = np.polynomial.legendre.leggauss(10)
    dt = beta/nw
    tau = (dt*np.arange(nw)[:, None] + dt*(xg + 1)/2).ravel()
    wt = np.tile(wg*dt/2, nw)
    Sn = np.sin(np.outer(wn, tau))
    mod_t = -0.5*(np.exp(-a*tau) + np.exp(-a*(beta - tau)))/(1 + np.exp(-a*beta))
    g = -2/(wn + np.sqrt(wn*wn + 1))
    for it in range(1500):
        g0t = mod_t + 2*T*((-1/(wn - t2*g) + wn/(wn*wn + a*a))@Sn)
        ims = Sn@(wt*U*U*g0t**3)
        eta = wn - ims
        gn = -2/(eta + np.sqrt(eta*eta + 1))
        df = np.abs(gn - g).max(); g = g + 0.9*(gn - g)
        if df < 1e-9:
            return ims
    raise AssertionError("no convergence")

res, G = {}, Gsc(w + 1e-3j)
print("clean IPT table: T[D] 1/Z Z_M 1+lam_2 1+lam_3 Gam0[D] R=Gam0/(C pi^2 T^2)")
for T in (2.0, 0.5, 0.2, 0.1, 0.05, 0.02, 0.01, 0.005, 0.0025):
    r = res[T] = real_ipt(T, 0.0, G); G = r['G']
    f = (r['Gam'] - r['G0'])/np.where(w == 0, 1, w*w); f[M] = r['C']
    lam_int = (h*(f.sum() - f[0]) - 2*r['G0']/(M*h))/pi
    assert abs(lam_int - r['lam']) < 1e-5*(1 + abs(r['lam']))
    assert abs(h*r['Gam'].sum()/pi - U*U/4) < 1e-5
    assert 0 < r['lM'] < U*U/(4*r['w0']**2)
    print(f"{T:.4f} {1+r['lam']:.4f} {1/(1+r['lM']):.4f} {1+r['l2']:.4f} {1+r['l3']:.4f}"
          f" {r['G0']:.3e} {r['G0']/(r['C']*r['w0']**2):.3f}")
for T in (0.05, 0.02):
    dev = np.abs(mats_ipt(T)[:4] - res[T]['imS']).max()
    assert dev < 1e-5
    print(f"Matsubara vs real-axis loop, T = {T} D: max dev = {dev:.0e} D")
hot = res[2.0]
sat = hot['lM']*4*hot['w0']**2/U**2
assert 0.97 < sat < 1 and hot['lam'] < 0
print(f"T = 2 D: lam_M/(U^2/4w0^2) = {sat:.4f}, lam = {hot['lam']:.4f}")

r = res[0.0025]; w0 = r['w0']
for q, s in zip(r['y'][:3], r['imS'][:3]):
    assert abs((np.sum(r['co']*(1j*q)**po) - 1j*np.sum(r['ce']*(1j*q)**pe)).imag - s) < 1e-6
C0 = 4*U*U/pi**2
assert abs(r['C']/C0 - 1) < 0.01 and abs(r['G0']/(C0*w0**2) - 1) < 0.01
eM, e2, e3 = r['lM'] - r['lam'], r['l2'] - r['lam'], r['l3'] - r['lam']
assert abs(eM) < 0.15*r['G0']/w0
assert abs(eM - r['b']*w0**2) < 0.05*abs(eM) + 1e-6
p2 = -4*C0*w0 + 13*r['b']*w0**2
p3 = -23*r['b']*w0**2 - 192*r['d']*w0**3
assert abs(e2 - p2) < 0.03*abs(p2) and abs(e3 - p3) < 0.1*abs(p3) + 1e-4
assert abs(eM) < abs(e3) < abs(e2)
ratio = (res[0.01]['lam'] - res[0.005]['lam'])/(res[0.005]['lam'] - r['lam'])
assert 3.3 < ratio < 4.7
Z0 = 1/(1 + (4*r['lam'] - res[0.005]['lam'])/3)
print(f"T = 0.0025 D: w0 = {w0:.6f} D, lam = {r['lam']:.5f}")
print("  Im Sigma(iw0..2) =", " ".join(f"{s:.6f}" for s in r['imS'][:3]), "D")
print(f"  C = {r['C']:.4f} /D, 4U^2/pi^2 = {C0:.4f} /D")
print(f"  b = {r['b']:.3f} /D^2, d = {r['d']:.3f} /D^3")
print(f"  Gam0/w0 = {r['G0']/w0:.5f}, C w0 = {r['C']*w0:.5f}")
print(f"  lam_M-lam = {eM:.2e}, b w0^2 = {r['b']*w0**2:.2e}")
print(f"  lam_2-lam = {e2:.5f}, predicted {p2:.5f}")
print(f"  lam_3-lam = {e3:.5f}, predicted {p3:.5f}")
print(f"T^2 scaling ratio of lam(T) = {ratio:.2f}; Z(T->0) = {Z0:.4f}")
for T in (0.02, 0.05, 0.1, 0.2):
    print(f"Z_M/Z(0) at T = {T} D: {1/(1+res[T]['lM'])/Z0:.3f}")

# flat reservoir on each site: elastic rate
Gel = 0.01
print(f"reservoir Gel = {Gel} D: T[D] Z Z_M Z_3 Gel/w0 intercept[D] Gel+Gam0[D]")
def reservoir(T, G):
    q = real_ipt(T, Gel, G)
    assert abs(q['lM'] - q['lam'] - Gel/q['w0']) < 0.3*q['G0']/q['w0']
    print(f"{T:.5f} {1/(1+q['lam']):.4f} {1/(1+q['lM']):.4f} {1/(1+q['l3']):.4f}"
          f" {Gel/q['w0']:.4f} {q['icpt']:.5f} {Gel+q['G0']:.5f}")
    return q
for T in (0.005, 0.0025):
    q = reservoir(T, G); G = q['G']
    assert abs(q['l3'] - q['lam']) < 0.1*Gel/q['w0']
    assert abs(q['icpt']/(Gel + q['G0']) - 1) < 0.05
T10 = 9*Gel/(pi*(1 + q['lam']))
q = reservoir(T10, G)
drop = (1 + q['lam'])/(1 + q['lM'])
assert abs(drop - 0.9) < 0.01
print(f"T10 = {T10:.5f} D = {T10*qe/kB:.0f} K for D = 1 eV; Z_M/Z there = {drop:.4f}")

# Falicov-Kimball DMFT loop
Uf = 0.6
def fk(y):
    Gl = -1j
    for it in range(200):
        xx = 1j*y - t2*Gl
        Gl = 0.5/(xx - Uf/2) + 0.5/(xx + Uf/2)
    return (1j*y - t2*Gl - 1/Gl).imag
s = np.sqrt(t2 - Uf**2/4)
Gfk, lfk = Uf**2/(4*s), -Uf**2*t2/(8*s**4)
Gnum, lnum = -fk(0.0), -(-3*fk(0.0) + 4*fk(1e-4) - fk(2e-4))/2e-4
assert abs(Gnum - Gfk) < 1e-10 and abs(lnum - lfk) < 1e-6
print(f"FK U = {Uf} D: s = {s:.3f} D, Gam = {Gnum:.4f} D, lam = {lnum:.4f}")
print(f"FK slope Z = {1/(1+lnum):.4f}; table: T[D] Z_M 1/(1+lam+Gam/w0) Z_3")
for T in (0.1, 0.01, 0.0025):
    v = np.array([fk(pi*T*k) for k in (1, 3, 5)])
    ZM, l3 = 1/(1 - v[0]/(pi*T)), slope(v, pi*T)[0]
    print(f"{T:.4f} {ZM:.4f} {1/(1+lfk+Gfk/(pi*T)):.4f} {1/(1+l3):.4f}")
    assert ZM < 1
assert abs(ZM*(1 + lfk + Gfk/(pi*T)) - 1) < 2e-3 and abs(l3 - lfk) < 1e-2
print("ALL CHECKS PASSED")
```

It prints:

```
inputs: D = 1, t = 0.5 D, Hubbard U = 2.0 D, half filling
atom: T = 0.05 D, Z_M = 0.0241
atom: T = 0.20 D, Z_M = 0.2830
atom: T = 1.00 D, Z_M = 0.9080
clean IPT table: T[D] 1/Z Z_M 1+lam_2 1+lam_3 Gam0[D] R=Gam0/(C pi^2 T^2)
2.0000 -8.1711 0.9757 0.9918 0.9852 2.587e+00 -0.002
0.5000 -6.1406 0.7524 0.9005 0.8262 2.291e+00 -0.033
0.2000 -2.1072 0.4314 0.6878 0.4912 1.630e+00 -0.514
0.1000 2.1697 0.2835 0.7191 0.6668 7.040e-01 1.419
0.0500 3.1650 0.3175 1.6554 2.2640 7.220e-02 0.932
0.0200 2.9243 0.3430 2.4212 2.9142 6.756e-03 0.988
0.0100 2.8950 0.3457 2.6656 2.9172 1.620e-03 0.997
0.0050 2.8881 0.3463 2.7796 2.8971 4.012e-04 0.999
0.0025 2.8864 0.3465 2.8338 2.8891 1.001e-04 1.000
Matsubara vs real-axis loop, T = 0.05 D: max dev = 5e-10 D
Matsubara vs real-axis loop, T = 0.02 D: max dev = 4e-10 D
T = 2 D: lam_M/(U^2/4w0^2) = 0.9818, lam = -9.1711
T = 0.0025 D: w0 = 0.007854 D, lam = 1.88643
  Im Sigma(iw0..2) = -0.014815 -0.043620 -0.071557 D
  C = 1.6226 /D, 4U^2/pi^2 = 1.6211 /D
  b = -2.153 /D^2, d = 4.066 /D^3
  Gam0/w0 = 0.01274, C w0 = 0.01274
  lam_M-lam = -1.33e-04, b w0^2 = -1.33e-04
  lam_2-lam = -0.05262, predicted -0.05266
  lam_3-lam = 0.00266, predicted 0.00268
T^2 scaling ratio of lam(T) = 4.06; Z(T->0) = 0.3465
Z_M/Z(0) at T = 0.02 D: 0.990
Z_M/Z(0) at T = 0.05 D: 0.916
Z_M/Z(0) at T = 0.1 D: 0.818
Z_M/Z(0) at T = 0.2 D: 1.245
reservoir Gel = 0.01 D: T[D] Z Z_M Z_3 Gel/w0 intercept[D] Gel+Gam0[D]
0.00500 0.3581 0.2916 0.3571 0.6366 0.01032 0.01039
0.00250 0.3583 0.2460 0.3580 1.2732 0.01009 0.01010
0.01026 0.3573 0.3218 0.3550 0.3101 0.01133 0.01166
T10 = 0.01026 D = 119 K for D = 1 eV; Z_M/Z there = 0.9008
FK U = 0.6 D: s = 0.400 D, Gam = 0.2250 D, lam = -0.4395
FK slope Z = 1.7840; table: T[D] Z_M 1/(1+lam+Gam/w0) Z_3
0.1000 0.6894 0.7832 1.1897
0.0100 0.1290 0.1295 1.6792
0.0025 0.0342 0.0342 1.7722
ALL CHECKS PASSED
```
